# The long-range Fröhlich vertex and LO–TO splitting of a polar monolayer: test program

```python
# 2D Froehlich vertex and LO-TO splitting of a polar monolayer (Hartree units).
# Under test, for a zero-thickness honeycomb (D3h) sheet, q -> 0:
#   wLO^2 - wTO^2 = S q/(1+r q) + O(q^2),   S = 2 pi Z^2/(A mu),  r = 2 pi alpha
#   |g_LO| = (2 pi Z/A)/sqrt(2 mu wLO(q))/(1+r q) [1+O(q^2)]
#   |g_TO| = |gTbar| |bar|/(S q + bar (1+r q)) ~ q^2 |cos 3 theta|, where bar ~ q^2 and
#            gTbar ~ q are the LO-TO splitting of w^2 and the TO vertex obtained with
#            the macroscopic (G=0) field removed from the dipole sums
#   slab (eps_par, eps_perp, t): r_eff = eps_par t/2 - t/(6 eps_perp)
# A cell area, mu reduced mass, Z Born charge, alpha electronic sheet polarizability,
# w0 optical frequency at q=0, r0 clamped-strain static screening length.
# Independent road: polarizable-ion lattice with exact dipole sums T(q). Z, alpha, w0
# come from q=0 only; frequencies and vertices from diagonalization at finite q.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import erfc
from scipy.linalg import solve_banded, block_diag
pi = np.pi
amu = sc.atomic_mass / sc.m_e
meV = 1e3 * sc.physical_constants['Hartree energy in eV'][0]
vau = sc.physical_constants['atomic unit of velocity'][0]
a, m1u, m2u, z0, pol1, pol2, kL, kT = 5.0, 10.0, 15.0, 0.5, 2.0, 8.0, 0.3, 0.1
lat = np.array([[a, 0], [a / 2, a * np.sqrt(3) / 2]])
rec = 2 * pi * np.linalg.inv(lat).T
A = abs(np.linalg.det(lat))
tau = np.array([[0, 0], (lat[0] + lat[1]) / 3])
mass = amu * np.array([m1u, m1u, m2u, m2u])
mu = amu * m1u * m2u / (m1u + m2u)
zm = np.diag([z0, z0, -z0, -z0])
I2 = np.eye(2)
stack = np.vstack([I2, I2])

def grid(n):
    i = np.arange(-n, n + 1)
    return np.array(np.meshgrid(i, i)).reshape(2, -1).T.astype(float)
small, big = grid(6), grid(200) @ lat

def dipole_ewald(q, eta=0.4, remove_macro=False):
    T = np.zeros((4, 4), complex)
    G = small @ rec
    k = G + q
    kn = np.linalg.norm(k, axis=1)
    ok = kn > 1e-12
    c = 2 * eta / np.sqrt(pi)
    for i in range(2):
        for j in range(2):
            D = tau[j] - tau[i]
            wt = -2 * pi / (A * kn[ok]) * erfc(kn[ok] / (2 * eta)) * np.exp(-1j * G[ok] @ D)
            blk = np.einsum('n,na,nb->ab', wt, k[ok], k[ok])
            x = small @ lat + D
            s = np.linalg.norm(x, axis=1)
            x, s = x[s > 1e-9], s[s > 1e-9]
            e, ph, n = np.exp(-(eta * s) ** 2), np.exp(1j * x @ q), x / s[:, None]
            f1 = -erfc(eta * s) / s ** 2 - c * e / s
            f2 = 2 * erfc(eta * s) / s ** 3 + 2 * c * e / s ** 2 + 2 * eta ** 2 * c * e
            blk += np.einsum('n,na,nb->ab', (f2 - f1 / s) * ph, n, n) + np.sum(f1 / s * ph) * I2
            if i == j:
                blk += 2 * c * eta ** 2 / 3 * I2
            if remove_macro:
                blk += 2 * pi / A * np.outer(q, q) / np.linalg.norm(q)
            T[2 * i:2 * i + 2, 2 * j:2 * j + 2] = blk
    return T

def dipole_direct(q, window):
    T = np.zeros((4, 4), complex)
    for i in range(2):
        for j in range(2):
            x = big + tau[j] - tau[i]
            s = np.linalg.norm(x, axis=1)
            x, s = x[s > 1e-9], s[s > 1e-9]
            wt = window(s) * np.exp(1j * x @ q)
            T[2 * i:2 * i + 2, 2 * j:2 * j + 2] = (
                3 * (x.T * (wt / s ** 5)) @ x - np.sum(wt / s ** 3) * I2)
    return T

# Coulomb kernel of a charge sheet by Hankel quadrature
qh, zh = 0.7, 1.3
hank = mp.quadosc(lambda s: 2 * mp.pi * s * mp.besselj(0, qh * s) / mp.sqrt(s * s + zh * zh),
                  [0, mp.inf], zeros=lambda n: mp.besseljzero(0, int(n)) / qh)
assert abs(float(hank) / (2 * pi * np.exp(-qh * zh) / qh) - 1) < 1e-6

# Ewald sums against direct lattice sums
zero, qt = np.zeros(2), np.array([0.3, 0.2])
T0 = dipole_ewald(zero).real
tail = pi / (A * 400.0) * np.kron(np.ones((2, 2)), I2)
assert abs(dipole_direct(zero, lambda s: 1.0 * (s < 400.0)) + tail - T0).max() < 2e-6
d1 = dipole_direct(qt, lambda s: np.exp(-(s / 100) ** 2))
d2 = dipole_direct(qt, lambda s: np.exp(-(s / 200) ** 2))
assert abs((4 * d2 - d1) / 3 - dipole_ewald(qt)).max() < 2e-6
assert abs(dipole_ewald(qt, 0.25) - dipole_ewald(qt, 0.6)).max() < 1e-11

Bcol = T0 @ zm @ stack
B = block_diag(Bcol[:2], Bcol[2:])
bonds = [tau[1], tau[1] - lat[0], tau[1] - lat[1]]

def matrices(q, remove_macro=False):
    T = dipole_ewald(q, remove_macro=remove_macro)
    K = np.zeros((4, 4), complex)
    for b in bonds:
        nn = np.outer(b, b) / (b @ b)
        kb, ph = kL * nn + kT * (I2 - nn), np.exp(1j * q @ b)
        K += np.block([[kb, -kb * ph], [-kb * ph.conjugate(), kb]])
    M = np.diag([1 / pol1] * 2 + [1 / pol2] * 2) - T
    return K - zm @ T @ zm + zm @ B, T @ zm - B, M

def modes(q, remove_macro=False):
    """w^2, vertices and site dipoles, ordered acoustic, acoustic, TO, LO."""
    Kion, C, M = matrices(q, remove_macro)
    X = np.linalg.solve(M, C)
    w2, e = np.linalg.eigh((Kion - C.conj().T @ X) / np.sqrt(np.outer(mass, mass)))
    qn = np.linalg.norm(q)
    if abs(q @ e[:2, 2]) > abs(q @ e[:2, 3]):
        w2, e = w2[[0, 1, 3, 2]], e[:, [0, 1, 3, 2]]
    d = (zm + X) @ (e / np.sqrt(2 * np.outer(mass, np.sqrt(abs(w2)))))
    return w2, 2j * pi / (A * qn) * (q @ stack.T @ d), d

def qv(q, th=0.3):
    return q * np.array([np.cos(th), np.sin(th)])

for i in range(8):
    for j in range(8):
        qq = ((i + .25) * rec[0] + (j + .5) * rec[1]) / 8
        assert np.linalg.eigvalsh(matrices(qq)[2]).min() > 0 and modes(qq)[0].min() > 0

# q = 0 response coefficients
K0, C0, M0 = [m.real for m in matrices(zero)]
Zt = stack.T @ (zm + np.linalg.solve(M0, C0))
alt = stack.T @ np.linalg.solve(M0, stack) / A
Z, alpha = Zt[0, 0], alt[0, 0]
assert abs(Zt - np.hstack([Z * I2, -Z * I2])).max() < 1e-10 and abs(alt - alpha * I2).max() < 1e-10
w2G = np.linalg.eigvalsh((K0 - C0.T @ np.linalg.solve(M0, C0)) / np.sqrt(np.outer(mass, mass)))
assert abs(w2G[:2]).max() < 1e-15 and abs(w2G[3] - w2G[2]) < 1e-15
w0, r, S = np.sqrt(w2G[3]), 2 * pi * alpha, 2 * pi * Z ** 2 / (A * mu)
g0 = 2 * pi * Z / A / np.sqrt(2 * mu * w0)
H0 = np.block([[K0[:2, :2], -C0[:, :2].T], [-C0[:, :2], M0]])
src = np.vstack([z0 * I2, stack])
r0 = 2 * pi * (src.T @ np.linalg.solve(H0, src))[0, 0] / A
assert abs((r0 - r) / (S / w0 ** 2) - 1) < 1e-9

def screened(q, relax):
    Kion, C, M = matrices(q)
    qn, E = np.linalg.norm(q), -1j * stack @ q
    if relax:
        s = np.linalg.solve(np.block([[Kion, -C.conj().T], [-C, M]]), np.hstack([zm @ E, E]))
        d = zm @ s[:4] + s[4:]
    else:
        d = np.linalg.solve(M, E)
    return (2 * pi / qn * (1 - 2j * pi / (A * qn) * (q @ stack.T @ d))).real
assert abs((2 * pi / 1e-3 / screened(qv(1e-3), False) - 1) / (1e-3 * r) - 1) < 1e-3

# small-q behaviour of splitting and vertex
def probe(q, th=0.3):
    w2, g, _ = modes(qv(q, th))
    wb, gb, _ = modes(qv(q, th), True)
    na = S * q / (1 + r * q)
    return dict(w=np.sqrt(w2[2:]), gT=abs(g[2]), gL=abs(g[3]), bar=wb[3] - wb[2],
                gTbar=abs(gb[2]),
                res2=w2[3] - w2[2] - na, res3=w2[3] - w2[2] - (wb[3] - wb[2]) - na,
                resg=abs(g[3]) * (1 + r * q) * (w2[3] / w0 ** 2) ** .25 / g0 - 1)
h = 5e-4
p1, p2 = probe(h), probe(2 * h)
orders = dict(bar=2, res2=2, res3=3, resg=2, gT=2, gTbar=1)
expo = {k: np.log2(abs(p2[k] / p1[k])) for k in orders}
for k, n in orders.items():
    assert abs(expo[k] - n) < 0.15, (k, expo)
assert abs(p2['res3']) < 0.02 * S * r * (2 * h) ** 2
rich = lambda f: 2 * f(p1) / h - f(p2) / (2 * h)
v_num = rich(lambda p: p['w'][1] - p['w'][0])
sl_num = rich(lambda p: np.log(p['gL'] / g0))
lst_num = rich(lambda p: (p['w'][1] / p['w'][0]) ** 2 - 1)
sl_th = -r - S / (4 * w0 ** 2)
assert abs(v_num / (S / (2 * w0)) - 1) < 1e-3 and abs(lst_num / (r0 - r) - 1) < 1e-3
assert abs(sl_num - sl_th) < 2e-3 and abs(sl_num + r) > 0.1
pekar = p2['w'][1] / (2 * A) * pi / h * (1 / (1 + 2 * r * h) - 1 / (1 + 2 * r0 * h))
assert abs(p2['gL'] ** 2 / pekar - 1) < 1e-3
hT = 2e-3
pT = probe(hT, 0.0)
gT0 = pT['gT']
gT_form = pT['gTbar'] * abs(pT['bar']) / (S * hT + pT['bar'] * (1 + r * hT))
assert abs(gT0 / gT_form - 1) < 2e-3, (gT0, gT_form)
for th in (0.0, 0.3, 0.9, 2.0, 4.0):
    assert abs(probe(1e-4, th)['gL'] / g0 - 1) < 2e-3
    pa = probe(hT, th)
    assert abs(pa['gT'] / gT0 - abs(np.cos(3 * th))) < 2e-2
    assert abs(pa['gTbar'] / pT['gTbar'] - abs(np.cos(3 * th))) < 2e-2
    qq = qv(1e-4, th)
    _, C, M = matrices(qq)
    phi = -2j * pi / (A * 1e-4) * (qq @ stack.T @ (zm + np.linalg.solve(M, C)))[0]
    assert abs(phi / (-2j * pi * Z / A) - np.cos(th)) < 2e-3
assert probe(hT, pi / 6)['gT'] < 1e-3 * gT0

# static sum rule over all four modes
qs = qv(0.05)
w2s, gs, _ = modes(qs)
parts = 2 * abs(gs) ** 2 / np.sqrt(w2s)
dW = (screened(qs, False) - screened(qs, True)) / A
assert abs(parts.sum() / dW - 1) < 1e-8

# LO potential from a real-space sum over dipoles, cell-averaged at height zr
qr, zr = qv(0.2), 5.0
_, gr, dr = modes(qr)
def phi_real(L):
    tot = 0
    for x in grid(1) @ lat / 3:
        for i in range(2):
            y = x - big - tau[i]
            s2 = np.sum(y * y, axis=1)
            tot += np.sum(y @ dr[2 * i:2 * i + 2, 3] / (s2 + zr ** 2) ** 1.5
                          * np.exp(-s2 / L ** 2 - 1j * y @ qr))
    return tot / 9
g_real = -(4 * phi_real(200.) - phi_real(100.)) / 3 * np.exp(0.2 * zr)
assert abs(g_real / gr[3] - 1) < 2e-4

# finite-element Poisson solution of a slab with uniform unit sheet charge
def eps_fe(q, t, ep, en, e1=1.0, e2=1.0, n=200):
    ext = np.linspace(0, 25 / q, 25001)[1:]
    zz = np.hstack([-t / 2 - ext[::-1], np.linspace(-t / 2, t / 2, n + 1), t / 2 + ext])
    hh, mid = np.diff(zz), (zz[1:] + zz[:-1]) / 2
    ins, out = abs(mid) < t / 2, np.where(mid < 0, e1, e2)
    st, ms = np.where(ins, en, out) / hh, np.where(ins, ep, out) * q * q * hh / 6
    wt = ins * hh / (2 * t)
    load, off = wt[1:] + wt[:-1], (ms - st)[1:-1]
    ab = np.zeros((3, len(load)))
    ab[0, 1:], ab[2, :-1] = off, off
    ab[1] = (st + 2 * ms)[1:] + (st + 2 * ms)[:-1]
    return 2 * pi / (q * (load @ solve_banded((1, 1), ab, 4 * pi * load)))
t, en = 6.0, 2.0
ep = 1 + 4 * pi * alpha / t
for q in (0.01, 0.1, 0.3):
    x, y = q * t / 2 * np.sqrt(ep / en), ep * q * t / 2
    closed = y / (1 - np.sinh(x) / x / (np.cosh(x) + np.sqrt(ep * en) * np.sinh(x)))
    assert abs(eps_fe(q, t, ep, en) / closed - 1) < 1e-4
reff_fe = 2 * (eps_fe(1e-3, t, ep, en) - 1) / 1e-3 - (eps_fe(2e-3, t, ep, en) - 1) / 2e-3
reff = ep * t / 2 - t / (6 * en)
assert abs(reff_fe / reff - 1) < 1e-3
env = eps_fe(0.1, 0.01, 1 + 2 * r / 0.01, 1.0, 1.0, 4.0, 20)
assert abs(env / (2.5 + 0.1 * r) - 1) < 1e-3

print(f"inputs: a = {a} bohr, masses = {m1u}, {m2u} u, z = +-{z0} e")
print(f"inputs: site polarizabilities = {pol1}, {pol2} bohr^3; kL, kT = {kL}, {kT} Ha/bohr^2")
print(f"A = {A:.4f} bohr^2, mu = {mu:.2f} m_e")
print(f"T11(0) = {T0[0,0]:.6f}, T12(0) = {T0[0,2]:.6f} bohr^-3")
print(f"Hankel kernel (q={qh} 1/bohr, z={zh} bohr) = {float(hank):.6f} bohr")
print(f"Z = {Z:.5f} e, alpha = {alpha:.5f} bohr, r = {r:.4f} bohr")
print(f"w0 = {w0:.6e} Ha = {w0*meV:.2f} meV")
print(f"S = {S:.5e} Ha^2 bohr, S r = {S*r:.4e} Ha^2 bohr^2")
print(f"analytic q^2 coefficient b of wLO^2-wTO^2 = {p1['bar']/h**2:.4e} Ha^2 bohr^2")
print(f"g0 = {g0:.6e} Ha = {g0*meV:.2f} meV")
print(f"splitting slope S/(2 w0) = {S/(2*w0):.5e} Ha bohr = {S/(2*w0)*vau:.4e} m/s")
print(f"splitting slope, lattice = {v_num:.5e} Ha bohr")
print(f"S/(4 w0^2) = {S/(4*w0**2):.4f} bohr")
print(f"dln|g|/dq: formula {sl_th:.4f} bohr, lattice {sl_num:.4f} bohr")
print(f"r0 = {r0:.4f} bohr, r0-r = {r0-r:.4f} bohr, lattice LST slope = {lst_num:.4f} bohr")
print(f"exponents from q = {h}, {2*h} 1/bohr, theta = 0.3 rad:")
print("  " + ", ".join(f"{k} {v:.3f}" for k, v in expo.items()))
print(f"TO at q={hT} 1/bohr, theta=0: |gTbar|/q = {pT['gTbar']/hT:.4e} Ha bohr")
print(f"  |g_TO|/q^2: lattice {gT0/hT**2:.4e}, formula {gT_form/hT**2:.4e} Ha bohr^2")
print("q(1/bohr) split_lat split_form gLO_lat gLO_form g0/(1+rq) gTO_lat (Ha), theta=0.3")
for q in (0.01, 0.02, 0.05, 0.1, 0.2):
    p, wl = probe(q), np.sqrt(w0 ** 2 + S * q / (1 + r * q))
    print(f"{q:.2f} {p['w'][1]-p['w'][0]:.4e} {wl-w0:.4e} {p['gL']:.4e} "
          f"{g0*np.sqrt(w0/wl)/(1+r*q):.4e} {g0/(1+r*q):.4e} {p['gT']:.3e}")
print(f"sum rule q=0.05 1/bohr, same theta: (Winf-W0)/A = {dW:.6e} Ha, mode sum = {parts.sum():.6e} Ha")
print(f"  LO {parts[3]:.4e}, TO {parts[2]:.4e}, acoustic {parts[:2].sum():.4e} Ha")
print(f"|g_LO| q=0.2 1/bohr: real-space {abs(g_real):.6e} Ha, G=0 term {abs(gr[3]):.6e} Ha")
print(f"slab: t = {t} bohr, eps_perp = {en}, eps_par = {ep:.4f}")
print(f"slab r_eff: formula {reff:.4f} bohr, finite elements {reff_fe:.4f} bohr")
print(f"slab: r_eff - r = {reff-r:.4f} bohr, eps_par t/2 = {ep*t/2:.4f} bohr")
print(f"sheet t=0.01 bohr, eps 1|4, q=0.1 1/bohr: FE {env:.4f}, formula {2.5+0.1*r:.4f}")
print("verified")
```

Output:

```
inputs: a = 5.0 bohr, masses = 10.0, 15.0 u, z = +-0.5 e
inputs: site polarizabilities = 2.0, 8.0 bohr^3; kL, kT = 0.3, 0.1 Ha/bohr^2
A = 21.6506 bohr^2, mu = 10937.33 m_e
T11(0) = 0.044137, T12(0) = 0.092602 bohr^-3
Hankel kernel (q=0.7 1/bohr, z=1.3 bohr) = 3.613049 bohr
Z = 1.68166 e, alpha = 1.17878 bohr, r = 7.4065 bohr
w0 = 6.909342e-03 Ha = 188.01 meV
S = 7.50369e-05 Ha^2 bohr, S r = 5.5576e-04 Ha^2 bohr^2
analytic q^2 coefficient b of wLO^2-wTO^2 = -8.5654e-05 Ha^2 bohr^2
g0 = 3.969710e-02 Ha = 1080.21 meV
splitting slope S/(2 w0) = 5.43011e-03 Ha bohr = 1.1879e+04 m/s
splitting slope, lattice = 5.42990e-03 Ha bohr
S/(4 w0^2) = 0.3930 bohr
dln|g|/dq: formula -7.7994 bohr, lattice -7.7993 bohr
r0 = 8.9783 bohr, r0-r = 1.5718 bohr, lattice LST slope = 1.5718 bohr
exponents from q = 0.0005, 0.001 1/bohr, theta = 0.3 rad:
  bar 2.000, res2 1.991, res3 2.992, resg 1.995, gT 2.001, gTbar 1.000
TO at q=0.002 1/bohr, theta=0: |gTbar|/q = 4.3685e-03 Ha bohr
  |g_TO|/q^2: lattice 4.9980e-03, formula 4.9983e-03 Ha bohr^2
q(1/bohr) split_lat split_form gLO_lat gLO_form g0/(1+rq) gTO_lat (Ha), theta=0.3
0.01 4.9830e-05 5.0373e-05 3.6853e-02 3.6826e-02 3.6960e-02 3.135e-07
0.02 9.2025e-05 9.3952e-05 3.4438e-02 3.4343e-02 3.4575e-02 1.269e-06
0.05 1.8648e-04 1.9537e-04 2.8989e-02 2.8568e-02 2.8969e-02 8.205e-06
0.10 2.8077e-04 3.0522e-04 2.3396e-02 2.2318e-02 2.2806e-02 3.477e-05
0.20 3.6360e-04 4.2463e-04 1.7852e-02 1.5528e-02 1.5999e-02 1.568e-04
sum rule q=0.05 1/bohr, same theta: (Winf-W0)/A = 3.344754e-01 Ha, mode sum = 3.344754e-01 Ha
  LO 2.3717e-01, TO 1.9515e-08, acoustic 9.7301e-02 Ha
|g_LO| q=0.2 1/bohr: real-space 1.785223e-02 Ha, G=0 term 1.785209e-02 Ha
slab: t = 6.0 bohr, eps_perp = 2.0, eps_par = 3.4688
slab r_eff: formula 9.9065 bohr, finite elements 9.9065 bohr
slab: r_eff - r = 2.5000 bohr, eps_par t/2 = 10.4065 bohr
sheet t=0.01 bohr, eps 1|4, q=0.1 1/bohr: FE 3.2390, formula 3.2406
verified
```
